# The critical nuclear charge of the Brown–Ravenhall operator and its spinless counterpart, part 2

We ask up to which charge $Z$ of a point nucleus an electron restricted to positive-energy free Dirac states has energy bounded below. Units are $\hbar=c=1$, with electron mass $m$ ($mc^2=510.999$ keV), $\gamma=Z\alpha$, $1/\alpha=137.035999$ and $E(p)=\sqrt{p^2+m^2}$. With $D_0$ the free Dirac operator and $\Lambda_+$ its positive-energy projector, the projected (Brown–Ravenhall) and spinless operators are

$$B_\gamma=\Lambda_+\Big(D_0-\frac{\gamma}{r}\Big)\Lambda_+ ,\qquad H_\gamma=\sqrt{p^2+m^2}-\frac{\gamma}{r}.$$

Their thresholds are $\gamma_B=2/(\pi/2+2/\pi)=0.906037$ ($Z_B=124.160$) and $\gamma_H=2/\pi$ ($Z_H=87.240$).

With $\mathbf p=p\,\mathbf n$ and $\boldsymbol\sigma$ the Pauli matrices, projected states are

$$\phi_\pm(p)=\sqrt{\frac{E\pm m}{2E}},\qquad \hat\psi(\mathbf p)=\begin{pmatrix}\phi_+\,u(\mathbf p)\\ \phi_-\,(\boldsymbol\sigma\cdot\mathbf n)\,u(\mathbf p)\end{pmatrix}.\tag{1}$$

Expand $u=\sum a_{\kappa\mu}(p)\Omega_{\kappa\mu}(\mathbf n)/p$ in spinor harmonics, with $j=|\kappa|-\tfrac12$, $l=-\kappa-1$ for $\kappa<0$, $l=\kappa$ for $\kappa>0$, and $\bar l=2j-l$. Each channel has norm $\int|a|^2dp$ and energy

$$b[a]=\int E|a|^2dp-\frac\gamma\pi\iint\overline{a(p)}\,\big[\phi_+Q_l(z)\phi_+'+\phi_-Q_{\bar l}(z)\phi_-'\big]a(p')\,dp\,dp',\tag{5}$$

where primes mark the argument $p'$, $z=\tfrac12(p/p'+p'/p)$ and $Q_l(z)=\tfrac12\int_{-1}^1\frac{P_l(t)}{z-t}dt>0$, with $P_l$ the Legendre polynomials. For $H_\gamma$ the bracket is $Q_l(z)$.

A Schur test gave

$$\iint\bar f\,Q_l\,f'\,dp\,dp'\le I_l\int p\,|f|^2dp,\qquad I_l=\int_{-\infty}^\infty Q_l(\cosh s)\,ds.\tag{6}$$

Expanding $P_l(\cos\theta)$ in cosines evaluates $I_l=\int_0^\pi(\pi-\theta)P_l(\cos\theta)\,d\theta$ as finite sums: $I_0=\pi^2/2$, $I_1=2$, and $\bar I=(I_0+I_1)/2=3.467401$.

For $H_\gamma$, $\langle H_\gamma\rangle\ge\int(E-kp)|\hat\psi|^2d^3p$ with $k=\pi\gamma/2$, hence

$$H_\gamma\ge m\sqrt{1-(\pi\gamma/2)^2}\ge0,\qquad\gamma\le2/\pi.\tag{7}$$

For each channel of $B_\gamma$,

$$b[a]\ge\int\Big[E-\frac{\gamma p}{\pi}\big(I_l\phi_+^2+I_{\bar l}\phi_-^2\big)\Big]|a|^2dp .$$

The bound common to all channels is

$$\langle B_\gamma\rangle\ge\int e(p)\,|u|^2d^3p,\qquad e(p)=E-\frac{\gamma}{\gamma_B}\,p-\gamma\Big(\frac\pi4-\frac1\pi\Big)\frac{mp}{E},\tag{8}$$

$$B_\gamma\ge\inf_pe(p)\ge-\gamma\Big(\frac\pi4-\frac1\pi\Big)m,\qquad\gamma\le\gamma_B.\tag{9}$$

**Q.** The Schur test is an inequality with a weight you chose. A cleverer weight might push the threshold higher.

**A.** It cannot, because explicit states come arbitrarily close to equality. Take $\kappa=-1$ and

$$a(p)=\frac{1}{\sqrt L\,p}\quad\text{for }\lambda\le p\le\lambda e^{L},\qquad a=0\text{ otherwise}.$$

With $s=\ln p$ the support is a window of length $L$, and $\int p|a|^2dp=L^{-1}\int ds=1$. In the double integral $a\,dp=L^{-1/2}ds$. The set of pairs $(s,s')$ in the window with a given difference $\sigma$ has length $L-|\sigma|$, so

$$\iint aQ_la'\,dp\,dp'=T_l(L)=\int_{-L}^{L}Q_l(\cosh\sigma)\Big(1-\frac{|\sigma|}{L}\Big)d\sigma ,$$

which is independent of $\lambda$. The integrand is positive and increases with $L$, so $T_l(L)$ rises to $I_l$ by monotone convergence. Now send $\lambda\to\infty$ at fixed $L$. On the support $0\le E/p-1\le m^2/2\lambda^2$ and $|\phi_\pm^2-\tfrac12|\le m/2\lambda$, both uniformly. The form (5), call its value $R(\lambda)$, tends to

$$R_0=1-\frac{\gamma}{2\pi}\big(T_0(L)+T_1(L)\big).$$

As $L\to\infty$, $R_0\to1-\gamma/\gamma_B$. For $\gamma>\gamma_B$ there is thus a finite $L$ with $R_0<0$. The state is not normalized: $\int|a|^2dp=L^{-1}\int p^{-2}dp=(1-e^{-L})/L\lambda$. The energy is

$$\langle B_\gamma\rangle=R(\lambda)\,\frac{L\lambda}{1-e^{-L}}\to-\infty .$$

For $H_\gamma$ the same function with $l=0$ gives $R_0=1-\gamma T_0/\pi\to1-\gamma/\gamma_H$, and the same conclusion above $2/\pi$.

For $Z=130$, $\gamma=0.948656$, a window $L=20$ has $(T_0+T_1)/2=3.34291$, so $R_0=1-0.948656\times3.34291/\pi=1-1.00945=-0.00945$, or $-0.009446$ at full precision. With the mass kept, $R=-0.009605$, $-0.009447$, $-0.009446$ at $\lambda=10^2,10^4,10^6$ in units of $m$. The first gives $\langle B\rangle=-0.009605\times20\times100\,m=-19.21\,m$, and the others give $-1.8895\times10^3\,m$ and $-1.8892\times10^5\,m$, linear in $\lambda$. The approach to $R_0$ is from below, because at finite $p$ the larger kernel $Q_0$ (note $Q_0-Q_1=\tfrac12\int_{-1}^1\frac{1-t}{z-t}\,dt>0$) carries slightly more than half the weight. That effect is of order $m/\lambda$, while the excess kinetic energy, which acts the other way, is only of order $m^2/\lambda^2$. For $Z=125$, $\gamma=0.912169$, this simple state needs a long window; $L=150$ gives $R_0=-0.001949$. The best state in a window does better than this flat one. For $p\gg m$ the form in $\beta=p\,a$ is $\int|\beta|^2ds-(\gamma/\pi)\iint\bar\beta\,\tfrac12(Q_0+Q_1)\,\beta'\,ds\,ds'$, which turns negative only when the top eigenvalue of $(Q_0+Q_1)/2$ on the window exceeds $\pi/\gamma=3.44409$. That eigenvalue is 3.42247 for $L=20$ and 3.46171 for $L=60$, so even a momentum range of $e^{20}$ is too short. A basis covering a modest range of momenta will therefore not show the collapse at $Z=125$, and a finite lowest eigenvalue in such a basis is no evidence of stability.

**Q.** Show me actual levels at a definite charge, and show me that (5) describes them.

**A.** Take one electron at a point nucleus with $Z=81$, a chosen input below both thresholds. Then $\gamma=81/137.035999=0.591086$, $\gamma/\gamma_H=1.570796\times0.591086=0.92848$ and $\gamma/\gamma_B=0.591086/0.906037=0.65239$.

The bound (7) is $\sqrt{1-0.92848^2}\,m=0.3714\,m$. The floor in (9) is $-0.591086\times0.467088\,m=-0.27609\,m$. The minimum of $e(p)$ lies at $p=1.0918\,m$, where $E=\sqrt{1+1.0918^2}\,m=1.48055\,m$, the second term is $0.65239\times1.0918\,m=0.7123\,m$ and the third is $0.27609\times1.0918/1.48055\,m=0.2036\,m$. Their combination is $0.5647\,m$, so $B_\gamma$ is proved positive at this charge.

For the actual levels, vary (5) with respect to $\bar a$ at fixed norm, put $s=\ln p$ and $c(s)=\sqrt p\,a$, so that $\int|a|^2dp=\int|c|^2ds$ and $a'dp'=\sqrt{p'}\,c'ds'$. After multiplication by $\sqrt p$ the eigenvalue equation is

$$E\,c(s)-\frac\gamma\pi\int\sqrt p\,\big[\phi_+Q_l\phi'_++\phi_-Q_{\bar l}\phi'_-\big]\sqrt{p'}\,c(s')\,ds'=\varepsilon\,c(s),$$

with $Q$ at $\cosh(s-s')$. On a uniform grid in $s$, the smooth factor multiplying $Q$ is interpolated linearly, the kernel is integrated accurately against the interpolant, and the result is extrapolated to zero step. The same machinery without the projector solves the full Dirac equation, whose 1s level is known. The standard radial equations for $\kappa=-1$ are $F'-F/r=(\varepsilon+m+\gamma/r)G$ and $G'+G/r=-(\varepsilon-m+\gamma/r)F$. Try $F=r^\nu e^{-wr}$ and $G=gF$. The $1/r$ terms give $\nu-1=\gamma g$ and $g(\nu+1)=-\gamma$, so $\nu^2=1-\gamma^2$ and $g^2=(1-\nu)/(1+\nu)$. The constant terms give $w=-(\varepsilon+m)g$ and $gw=\varepsilon-m$, so $g^2=(m-\varepsilon)/(m+\varepsilon)$. Comparing, $\varepsilon=m\nu$. At this charge the root $\nu<0$ is excluded, because $F^2\propto r^{2\nu}$ is then not integrable at the origin. Hence $\varepsilon=m\sqrt{1-\gamma^2}$, here $\sqrt{1-0.591086^2}\,m=0.80661\,m$. The grid gives $0.80661\,m$ as well. The results are:

| Operator | $\varepsilon/m$ | $\varepsilon-m$ (keV) | Lower bound$/m$ |
|---|---|---|---|
| Dirac 1s | 0.80661 | −98.82 | |
| $B$, $\kappa=-1$ | 0.79786 | −103.30 | 0.56468 |
| $B$, $\kappa=+1$ | 0.95000 | −25.55 | 0.56468 |
| $B$, $\kappa=-2$ | 0.95527 | −22.86 | 0.56468 |
| $H$, $l=0$ | 0.70208 | −152.24 | 0.37139 |

Every level lies above its bound, and the bounds are loose. For $\kappa=-1$ and for $H$ two losses of similar size add up. The Schur weight fits a collapsing state and not a bound one, which costs about $0.11\,m$ for $B$ and $0.14\,m$ for $H$. The bound also replaces the average of $e(p)$, or of $E-kp$, over the spread of momenta in the state by its minimum, which costs about $0.12\,m$ and $0.19\,m$. For $\kappa=+1$ and $\kappa=-2$ the main reason is that the table lists the bound common to all channels; the bracket belonging to the channel itself gives $0.91525\,m$ and $0.92852\,m$. The spinless operator, at 93% of its critical coupling, binds by 152.24 keV against 98.82 keV for Dirac. The projected operator overbinds by only about 4.5 keV.

**Q.** Why is the projected level below the Dirac level? Restricting the space of states should raise the energy.

**A.** That holds for the lowest eigenvalue of an operator bounded below, and the Dirac 1s level is not one. Consider a finite basis of $n$ positive-energy and $n$ negative-energy free states, with eigenvalues $\lambda_1\le\dots\le\lambda_{2n}$ of the Dirac–Coulomb matrix, and let $\varepsilon_B$ be the lowest eigenvalue of its positive-energy block. The span of the lowest $n+1$ eigenvectors and the $n$-dimensional positive subspace have dimensions adding to $2n+1>2n$, so they share a nonzero vector. Its energy is at most $\lambda_{n+1}$ and at least $\varepsilon_B$, so $\varepsilon_B\le\lambda_{n+1}$. On the negative subspace the energy is below $-m$, since the potential is attractive. The span of the highest $n+1$ eigenvectors meets that subspace by the same count, so $\lambda_n<-m$. When $\varepsilon_B>-m$, which (9) guarantees, exactly $n$ eigenvalues lie below $-m$ and $\lambda_{n+1}$, the lowest eigenvalue above $-m$, is the basis approximation to the 1s level. Coupling to states far below pushes a level up, and the projection removes that push. The thresholds satisfy $2/\pi<\gamma_B<1$, where $\gamma=1$ is the point at which $\sqrt{1-\gamma^2}$ ceases to be real. The second inequality is in line with this comparison. The first has a different cause, the weaker attraction felt by the lower component.

**Q.** What happens close to the threshold, and between the two thresholds?

**A.** At $Z=100$, $\gamma=0.729735$, take grids of step 0.1 that end at momentum $P$, in units of $m$, with $\ln P=26$ and $28$. The lowest eigenvalue of $B$ is $0.65555\,m$ on both. This value still carries the error of the finite step, about $2\times10^{-4}\,m$; at zero step it is $0.65534\,m$. That of $H$ is $-1.4013\times10^8\,m$ and $-1.0354\times10^9\,m$. The ratio is 7.3891, equal to $e^2=7.3891$, the ratio of the cutoffs: once the state has collapsed the mass is negligible and $P$ is the only scale. The prefactor changes by a few per cent when the grid step is halved, so only the scaling with $P$ is meaningful, not the values themselves. At $Z=130$, $B$ behaves the same way, with $-1.4637\times10^6\,m$, $-1.0816\times10^7\,m$ and again the ratio 7.3891.

At $Z=124$, $\gamma=0.904872$, the floor is $-0.4227\,m$ and the minimum of $e(p)$ is $-0.3714\,m$. At grid step 0.1, without extrapolation to zero step, the computed level is $0.1641\,m$ for $\ln P=30$ and $0.1575\,m$ for $\ln P=60$. The finite step affects these values by a few units in the fourth decimal, much less than the difference between them. Two things show here. Both computed values are positive and far above the floor; the proof above does not establish positivity of the true level. And the value has not converged even over this enormous range of momenta, so neither number is the eigenvalue. The reason is the tail of the wave function. For $p\gg m$ the mass and $\varepsilon$ drop out, and $\beta(s)=p\,a$ obeys $\beta(s)=(\gamma/2\pi)\int(Q_0+Q_1)\,\beta(s')\,ds'$. A power $\beta=e^{-\nu s}$ solves this, the kernel being even, when

$$1=\frac{\gamma}{2\pi}\int_{-\infty}^\infty(Q_0+Q_1)(\cosh\sigma)\cosh\nu\sigma\,d\sigma .$$

At $\nu=0$ the right side is $\gamma/\gamma_B$, and it grows with real $\nu$. Just below the threshold $\nu$ is small, and the kinetic energy beyond the cutoff, $\int|\beta|^2ds\propto P^{-2\nu}$, dies slowly. Above the threshold the right side already exceeds one at $\nu=0$, so no real $\nu$ solves it. An imaginary $\nu$ replaces $\cosh$ by $\cos$, lowers the right side and does solve it, and the solution oscillates without end in $\ln p$. That is the collapse seen from the side of the wave function.

**Q.** What does this mean for the many-electron atom we started from, and when does it fail?

**A.** The no-pair Hamiltonian with the free projector on every electron is the form $\sum_i(D_{0,i}-\gamma/r_i)+\sum_{i<j}\alpha/r_{ij}$ on states that have positive energy in each coordinate. The repulsion is a nonnegative function, so dropping it lowers the energy, and (9) applied in each coordinate gives the bound $-N\gamma(\pi/4-1/\pi)m$ for $N$ electrons and one nucleus with $Z\le124$. This argument needs the interaction to be nonnegative. It does not cover the Breit interaction, magnetic fields or several nuclei.

The number 124 belongs to two assumptions. One is the point nucleus. An extended nucleus has a bounded potential, $V\ge-V_0$, and then $B\ge m-V_0$ and $H\ge m-V_0$ for every $Z$, so no collapse occurs at all. The other is the free projector. If $\Lambda_+$ is instead the projector on the states of the full operator $D_0-\gamma/r$ above its negative continuum, the Furry picture, the projected operator simply has the Dirac levels, and the limit is $\gamma=1$. For $\sqrt3/2<\gamma<1$, that is from $Z=119$ on, this presumes a choice: both roots $\nu=\pm\sqrt{1-\gamma^2}$ then give square-integrable solutions, and the less singular behaviour at the nucleus has to be selected. The statement that the no-pair Hamiltonian breaks down beyond $Z=124$ is incomplete until both the projector and the model of the nucleus are named.

**Q.** How far does the numerical check below test the argument independently?

**A.** It verifies the eigenvector property and the normalization of (1) with explicit matrices, and the relation $(\boldsymbol\sigma\cdot\mathbf n)\Omega_\kappa=-\Omega_{-\kappa}$ with explicit spherical harmonics. It computes $I_0$ to $I_5$ by quadrature and compares them with the cosine sums. The kernel of (5), with its factor $1/\pi$, is tested in position space: for the unnormalized state $a=p\,e^{-p^2/2}$ with $m=1$, the upper and lower radial functions are obtained by spherical Bessel transforms, and $\int|\psi|^2/r$ comes out as 0.4569020 against 0.4569023 from the kernel. The sharpness of (6) is tested by diagonalizing $(Q_0+Q_1)/2$ on windows $L=10,20,60$. The top eigenvalues 3.32014, 3.42247, 3.46171 lie above the trial values 3.21842, 3.34291, 3.42590 and rise toward $\bar I=3.467401$ without passing it. One test is weaker than it looks. The grid weights are positive and sum to $I_l$, so the discrete matrices obey a Schur bound of their own, which by itself keeps the window eigenvalues below $\bar I$; likewise, finding their eigenvalues above (7) and (8) checks the algebra of those bounds more than the inequality (6). The link between the matrices and the physics rests on the position-space comparison and on the exact Dirac level.

## Table of computed values

```
I_0: quadrature 4.93480220  formula 4.93480220
I_1: quadrature 2.00000000  formula 2.00000000
I_2: quadrature 1.23370055  formula 1.23370055
I_3: quadrature 0.88888889  formula 0.88888889
I_4: quadrature 0.69395656  formula 0.69395656
I_5: quadrature 0.56888889  formula 0.56888889
(I0+I1)/2 = 3.467401, pi/2 = 1.570796, 2/pi = 0.636620
1/alpha = 137.035999, mc^2 = 510.999 keV
gamma_H = 0.636620, Z_H = 87.240
gamma_B = 0.906037, Z_B = 124.160
pi/4-1/pi = 0.467088; floor at gamma_B = -0.423199 mc^2 = -216.25 keV
<1/r> test state: position 0.4569020, kernel 0.4569023 (mc/hbar)
L = 10: trial (T0+T1)/2 = 3.21842, top eigenvalue = 3.32014
L = 20: trial (T0+T1)/2 = 3.34291, top eigenvalue = 3.42247
L = 60: trial (T0+T1)/2 = 3.42590, top eigenvalue = 3.46171
Z = 81: gamma = 0.591086, g/gH = 0.92848, g/gB = 0.65239
  Dirac 1s exact: 0.80661 mc^2, E - mc^2 = -98.82 keV
  Dirac 1s grid: 0.80661 mc^2, E - mc^2 = -98.82 keV
  B kappa=-1: 0.79786 mc^2, E - mc^2 = -103.30 keV
  B kappa=+1: 0.95000 mc^2, E - mc^2 = -25.55 keV
  B kappa=-2: 0.95527 mc^2, E - mc^2 = -22.86 keV
  H l=0: 0.70208 mc^2, E - mc^2 = -152.24 keV
  bound min e(p) for B: 0.56468 mc^2, E - mc^2 = -222.45 keV
  floor for B: -0.27609 mc^2, E - mc^2 = -652.08 keV
  bound for H: 0.37139 mc^2, E - mc^2 = -321.22 keV
  minimum of e(p) at p = 1.0918 mc
Z = 124: gamma = 0.904872, floor -0.4227, min e(p) -0.3714 mc^2
  B lowest (h=0.1): 0.1641 (ln P=30), 0.1575 (ln P=60) mc^2
Z = 100: gamma = 0.729735, B lowest (h=0.1) 0.65555, 0.65555 mc^2 (ln P=26, 28)
Z = 100: H lowest -1.4013e+08, -1.0354e+09 mc^2, ratio 7.3891
Z = 130: B lowest -1.4637e+06, -1.0816e+07 mc^2, ratio 7.3891
e^2 = 7.3891
Z = 125: gamma = 0.912169, L = 150, R0 = -0.001949
Z = 130: gamma = 0.948656, L = 20, R0 = -0.009446
  lambda = 1e+02 mc: R = -0.009605, <B> = -1.9209e+01 mc^2
  lambda = 1e+04 mc: R = -0.009447, <B> = -1.8895e+03 mc^2
  lambda = 1e+06 mc: R = -0.009446, <B> = -1.8892e+05 mc^2
```
